# A failing check and its repair

Subject: Mean Polarization of a Rigid Vortex Displaced in a Disk.

```python
# Result under test: a rigid vortex of constant polarization P, centred at s in
# a disk of radius R, has mean polarization -c*(P/R) z x s for small s/R.
# Here c = +1 (counterclockwise). Plane vectors are complex numbers x + i*y,
# so z x s is i*s. Lengths are in nm; fields are first computed in units of P.
import numpy as np
from scipy.constants import epsilon_0
from scipy.special import hyp2f1


def disk_mean(field, centre, radius, n_angle=720, n_radial=80):
    """Area mean over the disk, by quadrature in polar coordinates at centre."""
    angle = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
    ray = np.exp(1j * angle)
    along = (np.conj(centre) * ray).real
    across = (np.conj(centre) * ray).imag
    length = -along + np.sqrt(np.maximum(radius**2 - across**2, 0.0))
    length = np.maximum(length, 0.0)[:, None]
    node, weight = np.polynomial.legendre.leggauss(n_radial)
    rho = length * (node + 1) / 2
    points = centre + rho * ray[:, None]
    total = np.sum(field(points) * rho * length * weight / 2)
    return total * 2 * np.pi / n_angle / (np.pi * radius**2)


def rigid(centre):
    return lambda z: 1j * (z - centre) / np.abs(z - centre)


def with_core(centre, width):
    return lambda z: rigid(centre)(z) * np.tanh(np.abs(z - centre) / width)


def tangential_rim(centre, radius):
    def field(z):
        q = (z - centre) * (1 - z * np.conj(centre) / radius**2)
        return 1j * q / np.abs(q)
    return field


def quadrants(centre):
    def field(z):
        q = z - centre
        side = np.abs(q.real) > np.abs(q.imag)
        return np.where(side, 1j * np.sign(q.real), -np.sign(q.imag))
    return field


R = 20.0                 # disk radius, nm
s = 2.0                  # displacement along +x, nm
core = 1.0               # core width, nm
P_uC = 50.0              # polarization, uC/cm2
eps_b = 10.0             # rough background permittivity
breakdown = 2.0          # rough breakdown field, MV/cm
P_SI = P_uC * 0.01       # C/m2
x = s / R

# Linear law, direction and sign, for an oblique small displacement
small = 0.001 * R * np.exp(1j * np.radians(35))
mean_small = disk_mean(rigid(small), small, R)
assert abs(mean_small + 1j * small / R) < 1e-6 * abs(small / R)
assert abs(disk_mean(rigid(0j), 0j, R)) < 1e-12

# Brute-force Cartesian average of the same definition
oblique = s * np.exp(1j * np.radians(35))
axis = (np.arange(1200) + 0.5) / 600 * R - R
grid = axis[None, :] + 1j * axis[:, None]
inside = grid[np.abs(grid) < R]
cartesian = np.mean(rigid(oblique)(inside))
assert abs(cartesian - disk_mean(rigid(oblique), oblique, R)) < 5e-4

# Full series in s/R, its first correction, and the vortex at the rim
for ratio in (0.1, 0.5, 0.9):
    direct = disk_mean(rigid(ratio * R), ratio * R, R)
    series = ratio * hyp2f1(-0.5, 0.5, 2, ratio**2)
    assert abs(direct + 1j * series) < 1e-8
mean = disk_mean(rigid(s), s, R)
deficit = 1 - abs(mean) / x
assert abs(deficit - x**2 / 8 - x**4 / 64) < 1e-7
at_rim = abs(disk_mean(rigid(R), R, R))
assert abs(at_rim - 8 / (3 * np.pi)) < 1e-4

# A narrow core has no effect; a wide one enters through its rim value
assert abs(disk_mean(with_core(s, core), s, R) - mean) < 1e-10
wide = disk_mean(with_core(small, 0.7 * R), small, R)
expected = -1j * small / R * np.tanh(1 / 0.7)
assert abs(wide - expected) < 1e-5 * abs(expected)

# Bound rim charge: its dipole moment per area equals the mean polarization
phi = (np.arange(2000) + 0.5) * 2 * np.pi / 2000
normal = np.exp(1j * phi)


def rim_charge(field):
    return (field(R * normal) * np.conj(normal)).real


sigma = rim_charge(rigid(s))
dipole = np.sum(sigma * R * normal) * R * (phi[1] - phi[0]) / (np.pi * R**2)
assert abs(dipole - mean) < 1e-9
sigma_small = rim_charge(rigid(small))
uniform_like = (mean_small * np.conj(normal)).real
assert np.max(np.abs(sigma_small - uniform_like)) < 3e-3 * abs(mean_small)


def coulomb_field(charge, point):
    """Field of a tall column's rim charge, in units of P/epsilon_0."""
    gap = point - R * normal
    return np.sum(charge * R * gap / np.abs(gap)**2) * (phi[1] - phi[0]) / (2 * np.pi)


# Small shift: nearly uniform field, as for a uniformly polarized column
for point in (0j, 0.5 * R, 0.5j * R):
    inner = coulomb_field(sigma_small, point)
    assert abs(inner + mean_small / 2) < 3e-3 * abs(mean_small)

# Background response: iterate the induced rim charge to self-consistency
axis_field = 0j
for _ in range(100):
    induced = (eps_b - 1) * (axis_field * np.conj(normal)).real
    axis_field = 0.85 * axis_field + 0.15 * coulomb_field(sigma + induced, 0j)
assert abs(axis_field + mean / (eps_b + 1)) < 1e-9
field_MV = abs(axis_field) * P_SI / epsilon_0 / 1e8
s_limit = R * breakdown * 1e8 * epsilon_0 * (eps_b + 1) / P_SI
limit_mean = abs(disk_mean(rigid(s_limit), s_limit, R))
limit_field = limit_mean * P_SI / (epsilon_0 * (eps_b + 1)) / 1e8
assert abs(limit_field / breakdown - 1) < 1e-3

# Patterns that are not rigid circles
assert np.max(np.abs(rim_charge(tangential_rim(s, R)))) < 1e-12
relaxed_small = disk_mean(tangential_rim(small, R), small, R)
assert abs(relaxed_small + 2j / 3 * small / R) < 1e-5 * abs(small / R)
quad_small = disk_mean(quadrants(small), small, R)
quad_factor = 2 * np.sqrt(2) / np.pi
assert abs(quad_small + 1j * quad_factor * small / R) < 1e-4 * abs(small / R)
relaxed = disk_mean(tangential_rim(s, R), s, R)
quad = disk_mean(quadrants(s), s, R)

print(f"Polarization magnitude P: {P_uC:.1f} uC/cm2")
print(f"Disk radius R: {R:.1f} nm")
print(f"Displacement s along +x: {s:.1f} nm")
print(f"Core width: {core:.1f} nm")
print(f"Ratio s/R: {x:.3f} (dimensionless)")
print(f"Linear law P*s/R: {P_uC * x:.4f} uC/cm2")
print(f"Linear law P*s/R: {P_SI * x:.5f} C/m2")
print(f"Quadrature mean, x component: {abs(round(P_uC * mean.real, 8)):.4f} uC/cm2")
print(f"Quadrature mean, y component: {P_uC * mean.imag:.4f} uC/cm2")
print(f"Shortfall from linear law: {100 * deficit:.4f} percent")
print(f"Mean/P with vortex centre at rim: {at_rim:.4f} (dimensionless)")
print(f"Tangential-rim pattern, mean magnitude: {P_uC * abs(relaxed):.3f} uC/cm2")
print(f"Tangential-rim pattern, ratio to P*s/R: {abs(relaxed) / x:.4f}")
print(f"Tangential-rim ratio, small s: {abs(relaxed_small / small) * R:.4f}")
print(f"Four-quadrant pattern, mean magnitude: {P_uC * abs(quad):.3f} uC/cm2")
print(f"Four-quadrant pattern, ratio to P*s/R: {abs(quad) / x:.4f}")
print(f"Four-quadrant ratio, small s: {abs(quad_small / small) * R:.4f}")
print(f"Largest rim charge density: {P_uC * np.max(np.abs(sigma)):.3f} uC/cm2")
print(f"Background permittivity (rough): {eps_b:.0f} (relative)")
print(f"Unscreened field on axis, tall column: {field_MV:.2f} MV/cm")
print(f"Breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"Field over breakdown field: {field_MV / breakdown:.2f} (dimensionless)")
print(f"Shift at which field reaches breakdown: {s_limit:.2f} nm")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 80, in <module>
    assert abs(at_rim - 8 / (3 * np.pi)) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: With the vortex centre on the rim, half of the rays from the centre run outside the disk and have zero length. The program still evaluated the vortex direction on those rays, at the centre itself, where it is 0/0, and the resulting not-a-number made the assertion fail. The quadrature now leaves out rays of zero length, which contribute no area. The physics, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -15,8 +15,11 @@
     across = (np.conj(centre) * ray).imag
     length = -along + np.sqrt(np.maximum(radius**2 - across**2, 0.0))
-    length = np.maximum(length, 0.0)[:, None]
+    # From a centre on the rim, outward rays have no length and hold no area
+    kept = length > 1e-9 * radius
+    ray = ray[kept][:, None]
+    length = length[kept][:, None]
     node, weight = np.polynomial.legendre.leggauss(n_radial)
     rho = length * (node + 1) / 2
-    points = centre + rho * ray[:, None]
+    points = centre + rho * ray
     total = np.sum(field(points) * rho * length * weight / 2)
     return total * 2 * np.pi / n_angle / (np.pi * radius**2)
```

Output now:

```
Polarization magnitude P: 50.0 uC/cm2
Disk radius R: 20.0 nm
Displacement s along +x: 2.0 nm
Core width: 1.0 nm
Ratio s/R: 0.100 (dimensionless)
Linear law P*s/R: 5.0000 uC/cm2
Linear law P*s/R: 0.05000 C/m2
Quadrature mean, x component: 0.0000 uC/cm2
Quadrature mean, y component: -4.9937 uC/cm2
Shortfall from linear law: 0.1252 percent
Mean/P with vortex centre at rim: 0.8488 (dimensionless)
Tangential-rim pattern, mean magnitude: 3.327 uC/cm2
Tangential-rim pattern, ratio to P*s/R: 0.6653
Tangential-rim ratio, small s: 0.6667
Four-quadrant pattern, mean magnitude: 4.498 uC/cm2
Four-quadrant pattern, ratio to P*s/R: 0.8996
Four-quadrant ratio, small s: 0.9003
Largest rim charge density: 5.000 uC/cm2
Background permittivity (rough): 10 (relative)
Unscreened field on axis, tall column: 5.13 MV/cm
Breakdown field (rough): 2.0 MV/cm
Field over breakdown field: 2.56 (dimensionless)
Shift at which field reaches breakdown: 0.78 nm
OK
```
